# Dose for 99 percent coverage under Kisliuk and Langmuir uptake

## The problem

In one half-cycle of atomic layer deposition, a bare surface is exposed to a precursor gas until nearly all its reactive sites are occupied. Let \(\theta\) be the occupied fraction of sites, \(N\) the number of sites per area, \(F\) the number of molecules striking unit area per unit time, and \(S(\theta)\) the sticking probability, which is the chance that a striking molecule becomes chemisorbed. Write \(S_0=S(0)\). The Kisliuk law is

\[
\frac{S(\theta)}{S_0}=\frac{1-\theta}{1-\theta+K\theta},
\]

where \(K>0\) is a constant. For \(K=1\) the denominator is 1 and the law becomes Langmuir's, \(S/S_0=1-\theta\).

Time is measured by the dimensionless dose

\[
x=\frac{S_0Ft}{N},
\]

the number of molecules per site that would have stuck by time \(t\) had the sticking kept its initial value. Flux and temperature are constant, each chemisorbed molecule takes one site, and none leaves again.

What dose brings a surface with \(K=0.1\) from \(\theta=0\) to \(\theta=0.99\), and how does it compare with the Langmuir dose for the same \(S_0\)?

## A tempting solution, which is wrong

The last sites are the slow ones. Under Langmuir uptake \(d\theta/dx=1-\theta\), so \(x=-\ln(1-\theta)\). This is 2.30 at 90 percent coverage and 4.61 at 99 percent: half of the whole dose is spent between those two coverages. It therefore seems enough to describe the sticking well near saturation.

There \(1-\theta\) is small compared with \(K\theta\), and \(\theta\) is close to 1. The denominator of the Kisliuk law is then nearly \(K\), so that

\[
\frac{S}{S_0}\approx\frac{1-\theta}{K}.
\]

This is Langmuir sticking multiplied by \(1/K=10\). The uptake runs ten times faster and the dose is ten times smaller:

\[
x\approx K\int_0^{0.99}\frac{d\theta}{1-\theta}=0.1\ln 100=0.46 .
\]

## Where it fails

The answer violates a simple bound. Since \(K\theta\ge 0\), the denominator of the Kisliuk law is at least as large as its numerator, so \(S\le S_0\) at every coverage. The number of molecules chemisorbed per site is \(\theta\), and it cannot exceed the number that would have stuck at the constant probability \(S_0\), which is \(x\). Hence

\[
x\ge\theta .
\]

No dose below 0.99 can fill 99 percent of the sites, whatever the value of \(K\). The claimed 0.46 is less than half of this minimum.

The fault lies in using a late-stage approximation from the start. At \(\theta=0.99\) it is fair: it gives \(S/S_0=0.100\), where the full law gives 0.092. At \(\theta=0.5\) it gives 5, where the full law gives 0.91. On the bare surface it gives 10, although \(S/S_0\) is 1 there by definition. The approximate ratio exceeds 1 wherever \(1-\theta>K\), which here means over the first 90 percent of the filling.

The argument that the early stage hardly matters was taken from Langmuir uptake and does not carry over. A small \(K\) speeds up the late stage, and in doing so it makes the early stage the larger part of the total.

## The right solution

### Where the sticking law comes from

The derivation shows what \(K\) means and what must hold for the law to apply. Suppose that a striking molecule is trapped with probability \(\alpha\) in a weakly bound mobile state, the precursor state, and that \(\alpha\) is the same over empty and filled sites. (In deposition the source compound is also called a precursor; "precursor state" here means the mobile state.) The molecule then visits sites one after another:

- over an empty site it reacts with probability \(p_a\), desorbs with probability \(p_b\), and otherwise hops;
- over a filled site it desorbs with probability \(p_f\), and otherwise hops.

Suppose further that each visit, the first included, finds a filled site with probability \(\theta\), independently of earlier visits. This is a mean-field assumption. The mobile molecules must also be so few that they do not hinder one another.

In any one visit the probability of reaction is \(r=(1-\theta)p_a\). The probability that the visit ends the search, by reaction or desorption, is

\[
e=(1-\theta)(p_a+p_b)+\theta p_f .
\]

Reaction on visit number \(n+1\) requires \(n\) earlier visits that ended in a hop, with probability \((1-e)^n\). Summing the geometric series gives

\[
S=\alpha r\sum_{n=0}^{\infty}(1-e)^n=\frac{\alpha r}{e}
=\frac{\alpha(1-\theta)p_a}{(1-\theta)(p_a+p_b)+\theta p_f}.
\]

At \(\theta=0\) this is \(S_0=\alpha p_a/(p_a+p_b)\). Dividing by \(S_0\) cancels \(\alpha p_a\):

\[
\frac{S}{S_0}=\frac{(1-\theta)(p_a+p_b)}{(1-\theta)(p_a+p_b)+\theta p_f}.
\]

Dividing numerator and denominator by \(p_a+p_b\) gives the Kisliuk law, with

\[
K=\frac{p_f}{p_a+p_b}.
\]

So \(K\) compares the chance that a visit to a filled site ends the search with the chance that a visit to an empty site does. When \(K\) is small, a molecule over a filled site usually survives to try elsewhere, and the sticking stays high until few empty sites remain.

### Integrating the uptake

Each chemisorbed molecule fills one site, so \(N\,d\theta/dt=SF\). From the definition of the dose, \(dt=N\,dx/(S_0F)\), and therefore

\[
\frac{d\theta}{dx}=\frac{S}{S_0}=\frac{1-\theta}{1-\theta+K\theta}.
\]

Separate the variables by inverting this ratio:

\[
dx=\frac{1-\theta+K\theta}{1-\theta}\,d\theta
=\left(1+\frac{K\theta}{1-\theta}\right)d\theta .
\]

To integrate the second term, write \(\theta=1-(1-\theta)\) in its numerator, so that

\[
\frac{\theta}{1-\theta}=\frac{1}{1-\theta}-1 .
\]

Then

\[
dx=\left[(1-K)+\frac{K}{1-\theta}\right]d\theta .
\]

The integral of \(1/(1-\theta)\) from zero is \(-\ln(1-\theta)\), which is positive. With \(x=0\) at \(\theta=0\),

\[
x(\theta)=(1-K)\theta-K\ln(1-\theta).
\]

For \(K=0.1\) and \(\theta=0.99\),

\[
x=0.9\times0.99+0.1\ln100=0.891+0.461=1.35 .
\]

For Langmuir uptake, \(K=1\), the linear term vanishes and

\[
x=\ln100=4.61 .
\]

The Langmuir dose is 3.4 times larger. The tempting solution found the logarithmic term correctly and lost the linear term, 0.891, which is about two thirds of the answer.

### Reading the two terms

The formula can be regrouped as

\[
x=\theta+K\left[-\ln(1-\theta)-\theta\right].
\]

The first term is the minimum dose found above, reached when every trapped molecule has the same chance as on a bare surface. The bracket is the extra dose that Langmuir uptake needs because molecules meet filled sites, and \(K\) is the fraction of that extra dose which remains. At 99 percent coverage the bracket is \(4.605-0.990=3.615\), so the dose is \(0.99+0.1\times3.615=1.35\).

The same formula gives the doses at other coverages:

| \(\theta\) | \(x\), \(K=0.1\) | \(x\), Langmuir | ratio |
|---|---|---|---|
| 0.5 | 0.519 | 0.693 | 1.33 |
| 0.9 | 1.040 | 2.303 | 2.21 |
| 0.99 | 1.352 | 4.605 | 3.41 |
| 0.999 | 1.590 | 6.908 | 4.34 |

Going from 90 to 99 percent takes \(1.352-1.040=0.31\), or 23 percent of the Kisliuk dose, where it took half of the Langmuir dose.

**Low coverage.** With \(-\ln(1-\theta)=\theta+\theta^2/2+\dots\), the linear terms combine to \(\theta\) and

\[
x=\theta+\frac{K\theta^2}{2}+\dots
\]

The parameter \(K\) enters at second order. For \(K\) of order one or smaller, measurements of the first few percent of uptake determine \(S_0\) but say little about \(K\).

**Near saturation.** For \(\theta\to1\) the linear term settles at \(1-K\), and each further tenfold reduction of the empty fraction costs \(K\ln10\), which is 0.23 here and 2.30 for Langmuir. The late-stage approximation is right about this increment. Its error was in the accumulated starting value.

**The ratio of doses.** Let \(\Lambda=-\ln(1-\theta)\) be the Langmuir dose. Then

\[
\frac{x_{\rm Langmuir}}{x_{\rm Kisliuk}}
=\frac{\Lambda}{(1-K)\theta+K\Lambda}
=\frac{1}{K+(1-K)\theta/\Lambda}.
\]

As \(\theta\to1\), \(\Lambda\) grows without limit and the ratio tends to \(1/K=10\), the factor claimed by the tempting solution. The approach is slow. A ratio of 5 requires \((1-K)\theta/\Lambda=0.1\), or \(\Lambda\approx9\), which means an empty fraction of about \(10^{-4}\).

**Dependence on \(K\).** At fixed coverage the dose is linear in \(K\), with slope 3.615 at 99 percent. Halving \(K\) to 0.05 lowers the dose to 1.17, and doubling it to 0.2 raises the dose to 1.71.

## A pulse in seconds

Consider the metal half-cycle of MgO deposition from bis(cyclopentadienyl)magnesium, of molar mass 154.5 g/mol, on a flat wafer. Take rough process values: temperature 500 K, precursor pressure 10 mTorr, \(N=5.0\ \mathrm{nm^{-2}}\) and \(S_0=0.001\). The value \(K=0.1\) is that of the problem, not a measured property of this compound.

For a gas in equilibrium at temperature \(T\), with molecular mass \(m\), pressure \(P\) and Boltzmann constant \(k\), the flux is

\[
F=\frac{P}{\sqrt{2\pi mkT}}=1.264\times10^4\ \mathrm{nm^{-2}\,s^{-1}}.
\]

One unit of dimensionless dose therefore lasts

\[
\frac{N}{S_0F}=\frac{5.0}{0.001\times1.264\times10^4}\ \mathrm{s}=0.3956\ \mathrm{s}.
\]

The pulse for 99 percent coverage is

\[
t_{\rm Kisliuk}=1.352\times0.3956\ \mathrm{s}=0.53\ \mathrm{s},
\qquad
t_{\rm Langmuir}=4.605\times0.3956\ \mathrm{s}=1.82\ \mathrm{s}.
\]

Multiplied by the pressure, these are exposures of 5.3 and 18.2 mTorr s. Pressure, temperature, site density and \(S_0\) are the same in both cases.

If a surface that follows Langmuir uptake received the shorter pulse, its coverage would be \(1-e^{-1.352}=0.74\). To see this as thickness, take a cubic MgO cell of edge about 0.42 nm holding four Mg atoms, or 54 Mg atoms per \(\mathrm{nm^3}\). Five per \(\mathrm{nm^2}\) then make \(5.0/54=0.093\) nm per cycle at full coverage. If thickness is proportional to coverage, the short pulse would deposit 0.069 nm on the Langmuir surface and 0.092 nm on the Kisliuk surface.

### What a small sticking probability implies

The combination \(S_0=0.001\) and \(K=0.1\) restricts the microscopic picture. Suppose first that desorption is equally likely per visit over empty and filled sites, \(p_b=p_f\). Then

\[
1-K=\frac{p_a+p_b-p_f}{p_a+p_b}=\frac{p_a}{p_a+p_b}=\frac{S_0}{\alpha},
\]

so \(\alpha=0.001/0.9=0.0011\). About one impact in a thousand enters the mobile state, and a molecule that does so on a bare surface reacts with probability 0.9. So small a trapping probability is not what a heavy thermal molecule meets over a simple attractive well: a hard-cube collision estimate for 154 u at 500 K and a well of 0.8 eV gives \(\alpha\) above 0.8 for effective surface masses up to 3000 u. This picture therefore needs an extra barrier or steric condition for entering the mobile state.

Suppose instead that every impact is trapped, \(\alpha=1\). Then \(p_a/(p_a+p_b)=0.001\), hence \(p_b/(p_a+p_b)=0.999\), while \(p_f/(p_a+p_b)=0.1\). Desorption must be ten times less likely per visit over a filled site than over an empty one. The dose formula is the same in both pictures, so an uptake curve that fits it does not decide between them.

## What the model leaves out

**Hops to neighbouring sites.** The derivation lets each hop sample the surface at random. A real mobile molecule moves to a nearby site and may return to one it has already found filled. To size the effect, uptake was simulated molecule by molecule on a square lattice of 200 by 200 sites. Over an empty site the molecule reacts with probability 0.9 and desorbs with probability 0.1; over a filled site it desorbs with probability 0.1 and hops otherwise. These values give \(K=0.1\) and correspond to the first picture above.

With hops to random sites, the mean dose for 99 percent coverage over five runs was 1.345, with a standard error of 0.002. This is 0.5 percent below the formula. The difference is about three standard errors, but an error estimated from five runs is itself uncertain, so the simulation supports the formula to about half a percent and no finer.

With hops to the four nearest neighbours, the dose was \(1.564\pm0.005\), which is 16 percent above the formula. The hop rule was the one thing changed. It has two consequences, repeated visits to the same sites and a non-random arrangement of the filled ones, and the simulation does not separate them. Using the linear dependence on \(K\), this dose corresponds to an effective value

\[
K_{\rm eff}=\frac{1.564-0.99}{3.615}=0.16,
\]

chosen to match the dose at 99 percent coverage and not the whole curve. Langmuir uptake by direct impact involves no hops and keeps its dose of 4.61, so the advantage falls from a factor of 3.4 to 2.9. These numbers belong to the choice \(p_a+p_b=1\), in which an empty site always ends the walk, and not to \(K=0.1\) as such. Multiplying \(p_a\), \(p_b\) and \(p_f\) by 0.3 or by 0.1 leaves \(K\) unchanged but lengthens the walks, and the excess over the formula drops to about 7 and 3 percent.

**Supply through the carrier gas.** The surface consumes precursor, which must diffuse through the carrier gas to replace it. Let a stagnant layer of thickness \(L\) and diffusivity \(D\) separate the wafer from gas of precursor density \(n_0=P/(kT)\), and let \(n_s\) be the density at the wafer. At fixed temperature the flux is proportional to density, so the consumption per area is \(wn_s\) with \(w=SF/n_0\), where \(F\) is the flux at density \(n_0\). In a steady state it equals the supply:

\[
wn_s=\frac{D}{L}(n_0-n_s)
\quad\Rightarrow\quad
wn_s=\frac{n_0}{1/w+L/D}.
\]

Setting this equal to \(N\,d\theta/dt\) gives

\[
dt=\frac{N}{n_0}\left(\frac1w+\frac LD\right)d\theta .
\]

Because \(n_0w=SF\), the first term reproduces the time already found. The second adds

\[
\Delta t=\frac{N\theta L}{n_0D},
\]

which does not depend on the sticking law. For \(L=10\) mm and \(D=100\ \mathrm{cm^2/s}\), a rough value for a carrier gas near 1 Torr, \(\Delta t=0.026\) s. This is 4.8 percent of the Kisliuk pulse and 1.4 percent of the Langmuir pulse. The layer settles in about \(L^2/D=0.01\) s, much less than either pulse but not much less than \(\Delta t\) itself. If the layer holds no precursor when the pulse starts, filling it adds a further \(L^2/(2D)=0.005\) s, and the extra time becomes 0.031 s, or 5.7 and 1.7 percent of the two pulses.

**Thermal loss and crowding.** Assume an attempt frequency of \(10^{13}\ \mathrm{s^{-1}}\) and rough barriers to desorption of 0.8 eV for the mobile state and 1.8 eV for the chemisorbed product. At 500 K the mobile molecule stays for about

\[
\tau=10^{-13}\,e^{0.8\,\mathrm{eV}/kT}\ \mathrm{s}=1.2\times10^{-5}\ \mathrm{s}.
\]

With \(\alpha=0.0011\) the mobile population is \(\alpha F\tau/N\approx3\times10^{-5}\) per site, which is negligible. With \(\alpha=1\) and the same \(\tau\) over filled sites it would approach 0.03 per site late in the pulse. If a mobile molecule merely blocks trapping over the site it occupies, this lengthens the pulse by about 1 percent; other interactions between mobile molecules are not estimated here. A product molecule present for the whole Kisliuk pulse desorbs with probability about \(4\times10^{-6}\); averaged over the filling, the loss is about \(2\times10^{-6}\) of the molecules. With one attempt frequency for desorption and the same one for hopping in all directions together, the value \(p_f=0.1\) used in the simulation requires a barrier to hopping of \(0.8\,\mathrm{eV}-kT\ln 9=0.71\) eV, only 0.1 eV below the barrier to desorption (0.77 eV if each of four directions has that frequency). A hop barrier of 0.4 eV would give \(p_f\approx10^{-4}\), and \(K=0.1\) would then require \(p_a+p_b\approx10^{-3}\).

**The real process.** Growth of roughly 0.1 nm per cycle is an ordinary size for oxide deposition, and the 0.093 nm of the example is consistent with it. The sticking probability is much less certain, and since the surface-limited time scales as \(1/S_0\), an error of a factor of two in \(S_0\) changes both pulses by nearly that factor. Their ratio stays fixed only while the delay from gas supply, which does not scale with \(1/S_0\), is small: with the layer above, empty at the start, the ratio is 3.3 at \(S_0=0.001\), 2.5 at 0.01 and 1.4 at 0.1. The assumption most open to doubt is that one molecule blocks one site independently of its neighbours. The ligands left on a chemisorbed molecule are bulky and can shield nearby sites, so \(N\) must be read as the density of molecules the surface can hold, and the last places may be harder to fill than the model says. With random hops, and shielded sites treated like filled ones, the dose keeps the form \(x=\theta+K\,(x_1-\theta)\), where \(x_1\) is the dose for direct impact and \(\theta\) is counted relative to the jammed surface. On a square lattice where each molecule shields its four nearest neighbours, \(x_1\approx10.8\) at 99 percent, so \(x\approx2.0\), some 45 percent above 1.35; shielding eight neighbours gives \(x_1\approx15\) and \(x\approx2.4\). How far the ligands of this compound actually shield is not determined here. The pulse times also apply to a flat wafer: in deep trenches, transport down the trench adds a delay that the present formula does not contain.
